# Intraband Current of a Cosine Band in a Strong Oscillating Field

## Problem

Independent electrons of charge $-e$ and density $n$ partly fill a band that depends on the wave number $k$ along one axis as

$$\varepsilon(k)=-\frac W2\cos ka ,$$

where $W$ is the band width and $a$ the period. The occupation before the field arrives is even, $f(k)=f(-k)$. A uniform field along the same axis is switched on smoothly and then has the form $E(t)=E_0\cos\omega t$. At first, collisions and transitions to other bands are left out. Define

$$\beta=\frac{eE_0a}{\hbar\omega}.$$

(a) Find the motion of $k$ and the velocity of an electron.

(b) Find the current density, determine which harmonics of $\omega$ it contains, and give their amplitudes.

(c) Find how the filling enters, for a chain at zero temperature and for a dilute thermal gas. Discuss weak and strong fields.

(d) Find what changes if the field starts abruptly, and what a relaxation time $\tau$ does to the steady current.

(e) Evaluate the harmonics for a doped GaAs/AlGaAs superlattice with the following rough typical values: wells of 6 nm, barriers of 4 nm and 0.25 eV, effective mass $0.067\,m_0$, $10^{16}$ electrons per cm³, 77 K, 4 THz, and a peak internal field of 30 kV/cm along the growth axis. Estimate the main effects that the model omits.

## Solution

### (a) Motion in the band

Let $|j\rangle$ be the orbital on site $j$, $N$ the operator of the site number, and $T=\sum_j|j+1\rangle\langle j|$ the shift by one site. An electron of charge $-e$ has potential energy $+eE(t)x$ with $x=aN$, so

$$H=-\frac W4\,(T+T^\dagger)+eE(t)a\,N .$$

The Bloch state $|k\rangle=\sum_j e^{ikaj}|j\rangle$ satisfies $T|k\rangle=e^{-ika}|k\rangle$. The hopping part therefore has the eigenvalue $-(W/4)(e^{-ika}+e^{ika})=-(W/2)\cos ka$, as required.

From $TN|j\rangle=j|j+1\rangle$ and $NT|j\rangle=(j+1)|j+1\rangle$ follows $[N,T]=T$. On an infinite chain $T$ commutes with $T^\dagger$, so the hopping part drops out of the equation of motion:

$$\frac{dT}{dt}=\frac i\hbar[H,T]=\frac{ieE(t)a}{\hbar}\,T .$$

Since $T$ stands for $e^{-ika}$, this says $-a\,dk/dt=eEa/\hbar$, or

$$\hbar\frac{dk}{dt}=-eE(t).$$

For this single band the acceleration law is thus a result of quantum mechanics that does not require $\hbar\omega\ll W$.

To integrate it, write the switched field as $E_0g(t)\cos\omega t$, with $g$ rising from 0 to 1. Two integrations by parts give, once $g=1$,

$$\int_{-\infty}^t g\cos\omega t'\,dt'=\frac{\sin\omega t}{\omega}-\frac1{\omega^2}\int_{-\infty}^{t}g''\cos\omega t'\,dt' .$$

The last term is constant after the rise, because $g''=0$ there. Its size is at most $\omega^{-2}\int|g''|dt'$, which tends to zero for a slow rise. Hence

$$k(t)a=k_0a-\beta\sin\omega t .$$

The velocity operator is $(i/\hbar)[H,aN]$. With $[T,N]=-T$ and $[T^\dagger,N]=T^\dagger$ it becomes

$$v=\frac{ia}{\hbar}\left(-\frac W4\right)(-T+T^\dagger)=\frac{iaW}{4\hbar}(T-T^\dagger).$$

On a Bloch state $T-T^\dagger=-2i\sin ka$, so

$$v(t)=\frac{Wa}{2\hbar}\sin(k_0a-\beta\sin\omega t),$$

which equals $\hbar^{-1}d\varepsilon/dk$ at the moving $k$.

This was tested by propagating a Gaussian packet on a chain of 121 sites with the potential $eE(t)x$, over two field periods and at the $\beta$ of part (e). The slope of the mean position agreed with the formula to $5\times10^{-6}$ of the largest velocity.

### (b) Current and its harmonics

Angle brackets denote the mean over the initially occupied states. Expanding the sine of the difference gives

$$\langle v\rangle=\frac{Wa}{2\hbar}\Big[\langle\sin k_0a\rangle\cos(\beta\sin\omega t)-\langle\cos k_0a\rangle\sin(\beta\sin\omega t)\Big].$$

The first mean vanishes because $f$ is even and the sine is odd. With $C=\langle\cos k_0a\rangle$ and $j=-en\langle v\rangle$, the two minus signs cancel:

$$j(t)=j_C\sin(\beta\sin\omega t),\qquad j_C=\frac{enWa}{2\hbar}\,C .$$

The Bessel functions of integer order are the Fourier coefficients in

$$e^{i\beta\sin x}=\sum_{m=-\infty}^{\infty}J_m(\beta)e^{imx},\qquad J_{-m}=(-1)^mJ_m .$$

Taking the imaginary part and joining the terms $m$ and $-m$,

$$\sin(\beta\sin x)=\sum_{m>0}(J_m-J_{-m})\sin mx=\sum_{m>0}\big[1-(-1)^m\big]J_m(\beta)\sin mx .$$

The bracket is 0 for even $m$ and 2 for odd $m$. Therefore

$$\boxed{\,j(t)=\sum_{m\ \mathrm{odd}}j_m\sin m\omega t,\qquad j_m=\frac{enWa}{\hbar}\,C\,J_m\!\left(\frac{eE_0a}{\hbar\omega}\right)\,}$$

with $m>0$. The even harmonics are absent for any $\beta$, not merely small. The reason is a symmetry: half a period later $\sin\omega t$ has changed sign, and so has $j$. A component $e^{-im\omega t}$ changes by $(-1)^m$ in that time, so an even one cannot belong to such a current.

Every term is a sine while the field is a cosine. The cycle average of $jE$ is zero, and without collisions the electrons take no net energy from the steady field.

### (c) Filling and limits

For a chain filled up to $k_F$ at zero temperature,

$$C=\frac1{2k_F}\int_{-k_F}^{k_F}\cos ka\,dk=\frac{\sin k_Fa}{k_Fa}.$$

With two spin states the number of electrons per length is $2k_F/\pi$, and the current of the chain is

$$I(t)=\frac{eW}{\pi\hbar}\sin(k_Fa)\,\sin(\beta\sin\omega t).$$

It is largest for a half-filled band, $k_Fa=\pi/2$, and vanishes for a full one, $k_Fa=\pi$: shifting a full band in $k$ changes nothing. The filling scales all harmonics by one factor and leaves their ratios alone. This holds for the pure cosine band.

For a dilute gas at temperature $T$, the weight of a state is proportional to $e^{z\cos ka}$ with $z=W/(2k_BT)$. The integral representation of the modified Bessel functions gives

$$C=\frac{\int_{-\pi}^{\pi}\cos q\;e^{z\cos q}\,dq}{\int_{-\pi}^{\pi}e^{z\cos q}\,dq}=\frac{I_1(z)}{I_0(z)} .$$

A hot gas has $C\approx z/2$, since it fills states of positive and negative curvature almost equally.

**Weak field.** For $\beta\ll1$, $\sin(\beta\sin\omega t)\approx\beta\sin\omega t$ and

$$j\approx\frac{e^2nC}{m_b\,\omega}E_0\sin\omega t,\qquad m_b=\frac{2\hbar^2}{Wa^2}.$$

Here $m_b$ is the effective mass at the band bottom, from $\hbar^2/m_b=\varepsilon''(0)=Wa^2/2$. For electrons near the bottom $C\approx1$, and this is the inertial current of free particles of mass $m_b$. The leading term of the Bessel series, $J_m\approx(\beta/2)^m/m!$, makes the $m$th harmonic grow as $E_0^m$.

**Strong field.** The current cannot exceed $j_C$ in magnitude. It reaches $j_C$ when the displacement $\beta\sin\omega t$ equals $\pi/2$. If $\beta>\pi/2$, a further displacement lowers the current again, since the occupied states are on average carried to where the band velocity falls with $k$.

At the first zero of $J_1$, $\beta=3.83$, the fundamental disappears. The third harmonic does not. The recurrence $J_{m-1}+J_{m+1}=(2m/\beta)J_m$ gives there $J_2=-J_0$ and $J_3=(4/\beta)J_2=-(4/\beta)J_0$, which is nonzero because $J_0'=-J_1$ and $J_0$ has no double zero.

### (d) Abrupt start and collisions

**Abrupt start.** If the field acts suddenly from time $t_0$, the integral of the acceleration law leaves an offset:

$$k(t)a=k_0a-\beta\sin\omega t+\delta,\qquad\delta=\beta\sin\omega t_0 .$$

The current becomes

$$j=j_C\big[\cos\delta\,\sin(\beta\sin\omega t)-\sin\delta\,\cos(\beta\sin\omega t)\big].$$

The real part of the generating series is $\cos(\beta\sin x)=J_0+2\sum_{m\ \mathrm{even}>0}J_m\cos mx$, so the second term brings a constant current and even harmonics. The second harmonic has the amplitude $2j_C|J_2(\beta)\sin\delta|$. The absence of even harmonics thus rests on $\sin\delta=0$ as well as on an even $f$. A start at a crest of the field, $\omega t_0=0$, leaves no offset; a start at its zero, $\omega t_0=\pi/2$, leaves $\delta=\beta$.

**Collisions.** Suppose that collisions restore the initial occupation at the rate $1/\tau$. Then $w=\langle e^{ika}\rangle/C$ obeys

$$\frac{dw}{dt}=-i\beta\omega\cos(\omega t)\,w-\frac{w-1}{\tau},\qquad j=-j_C\,\mathrm{Im}\,w .$$

The first term is the acceleration law and the second drives $w$ to its initial value 1. The steady solution sums over the time $s$ since the last collision:

$$w(t)=\int_0^\infty\frac{ds}{\tau}\,e^{-s/\tau}\,e^{-i\beta\sin\omega t}\,e^{i\beta\sin\omega(t-s)} .$$

Expand the last factor in $J_ne^{in\omega(t-s)}$. The integral over $s$ gives $1/(1+in\omega\tau)$. Expanding $e^{-i\beta\sin\omega t}$ in $J_le^{-il\omega t}$ and collecting $l=n+m$,

$$w=\sum_mc_me^{-im\omega t},\qquad c_m=\sum_n\frac{J_{n+m}(\beta)J_n(\beta)}{1+in\omega\tau}.$$

Replacing $n$ by $-n$ in $c_{-m}$ shows that $c_{-m}=(-1)^mc_m^*$. The coefficient of $e^{-im\omega t}$ in $\mathrm{Im}\,w$ is $(c_m-c_{-m}^*)/2i=c_m[1-(-1)^m]/2i$. Even harmonics remain absent, and an odd harmonic has the amplitude $2j_C|c_m|$.

For $\omega\tau\to\infty$ the term $n=0$ alone survives, and the amplitude tends to $2j_C|J_0(\beta)J_m(\beta)|$. This differs from (b) by the factor $|J_0(\beta)|$, however rare the collisions are. Each collision restarts an electron at some phase $\omega t_0$ with the offset $\delta$ found above. Over uniformly spread phases $\langle\sin\delta\rangle=0$ and $\langle\cos\delta\rangle=J_0(\beta)$. The result of (b) therefore describes the current before collisions have acted, after a rise that leaves no offset and is much shorter than $\tau$. A slow rise over many field periods leaves almost none, but it needs a $\tau$ that is longer still. A short rise also leaves no offset if $g'$ is symmetric about a crest of the field, because the integral of $g'\sin\omega t$ then vanishes.

### (e) The superlattice

**Parameters.** The period is $a=10$ nm. The field drop per period is $eE_0a=30.0$ meV and the photon energy is $\hbar\omega=16.54$ meV, so

$$\beta=\frac{30.0}{16.54}=1.81 .$$

The lowest miniband was computed for the periodic square potential with one mass throughout. Its Fourier component in $\cos ka$ gives $W=15.0$ meV. A cosine band of this width has $m_b=0.102\,m_0$; the computed miniband is not a pure cosine, and its mass at the bottom is $0.124\,m_0$.

Motion in the layers adds a kinetic energy that the field does not change. Its density of states is constant in energy, so summing the Fermi function over it gives each $k$ a weight proportional to $\ln[1+e^{(\mu-\varepsilon(k))/k_BT}]$, with $\mu$ fixed by the density. The result is $C=0.480$. The dilute formula with $z=1.13$ gives 0.490, so degeneracy lowers $C$ by 2%.

**Currents.** The velocity scale is $Wa/2\hbar=1.14\times10^5$ m/s and $en=1.60\times10^3$ C/m³. Their product is $1.82\times10^8$ A/m², or 18.2 kA/cm², and

$$j_C=18.2\times0.480=8.74\ \text{kA/cm}^2 .$$

With $j_m=2j_CJ_m(\beta)$:

| $m$ | $J_m(\beta)$ | $j_m$ (kA/cm²) |
|---|---|---|
| 1 | 0.582 | 10.2 |
| 3 | 0.101 | 1.76 |
| 5 | 0.0045 | 0.078 |

The third harmonic has 17% of the amplitude of the fundamental. The fundamental is $2J_1(\beta)/\beta=0.64$ of what linear response would give at this field.

The amplitude $j_1$ exceeds the peak current $j_C$ because the wave is flattened at the top. At $\omega t=\pi/2$ the harmonics alternate in sign, and $10.17-1.76+0.08=8.49$ kA/cm², which is 0.97 of $j_C$. The peak itself is reached earlier, where $\sin\omega t=\pi/(2\beta)=0.87$; it is reached again equally long after $\omega t=\pi/2$, and the dip between the two peaks is the fall of the current described in (c). With frequency and period held fixed, the fundamental would vanish at 63 kV/cm in this model.

An abrupt start at $\omega t_0=\pi/2$ would give, before collisions, a second harmonic of $0.60\,j_C$ and a fundamental of only $0.28\,j_C$.

**Shape of the miniband.** For a band $\sum_l\varepsilon_l\cos lka$, the steps of (b) apply to each term with $\beta$ replaced by $l\beta$:

$$j_m=-\frac{2ena}{\hbar}\sum_l l\,\varepsilon_l\,\langle\cos lk_0a\rangle\,J_m(l\beta),\qquad m\ \text{odd}.$$

For $l=1$ and $\varepsilon_1=-W/2$ this is the earlier result. Here $\varepsilon_2/\varepsilon_1=-0.053$. This small term matters for high harmonics, since $J_m(2\beta)$ can be much larger than $J_m(\beta)$. With the occupation of the cosine band kept, the true miniband gives 0.996, 0.89 and 0.48 of the cosine formula for $m=1,3,5$.

**Other minibands.** The smallest gap to the second miniband is 131 meV, about eight photons. The Schrödinger equation in the full periodic potential was solved for a pulse with two periods of rise, two of constant amplitude and two of fall. Less than $10^{-5}$ of the electrons remained in higher minibands afterwards.

The current during the constant part still differs from that of the single true miniband: by $-5\%$ for $m=1$ and $+11\%$ for $m=3$. When frequency and field are both reduced threefold, so that $\beta$ is unchanged, the differences fall to $-0.5\%$ and $+1.2\%$. This is close to the ninefold drop of a correction proportional to $\omega^2$, and it fits a reversible admixture of higher minibands rather than a lasting transfer.

Relative to the cosine formula, the full calculation gives 0.95, 0.995 and 0.64 for the three harmonics. The close agreement at $m=3$ comes from two errors of about 11% that cancel, and is no measure of the formula's accuracy. The fifth harmonic is correct in order of magnitude only, and its ratio in the full calculation depends on the sampling of the initial wave numbers: 0.64 is the value for 12 of them, and 24 give about 0.62, while the ratios for $m=1$ and $3$ do not change in the digits shown. These ratios also keep the occupation of the cosine band. If the electrons initially occupy the computed miniband according to its own energies, $C$ is 0.469 instead of 0.480, and the full calculation gives 0.93, 1.00 and about 0.76 of the currents in the table (the last is 0.77 with 12 initial wave numbers and 0.76 with 24).

**Self-field.** For a field normal to the layers, the current charges the structure according to $\epsilon_0\epsilon_r\,dE_s/dt=-j$. With $\epsilon_r=12.9$ the fundamental produces a field of amplitude $j_1/(\epsilon_0\epsilon_r\omega)$, which is 1.2% of $E_0$. With the other inputs held fixed, it grows in proportion to the density as long as the gas stays dilute; degeneracy then lowers $C$ and slows the growth.

**Comparison with a real device.** The layer widths, barrier and doping are in the usual range for GaAs/AlGaAs superlattices, while 30 kV/cm at 4 THz calls for an intense pulsed source. The absence of collisions is a poor assumption here, and the currents in the table are reference values that the device would not reach. Relaxation times of a few tenths of a picosecond are a rough guide, and one field period is already 0.25 ps. For $\tau=0.2$ ps ($\omega\tau=5.0$) only 29% of the electrons are uncollided after one period; for 0.5 ps ($\omega\tau=12.6$) it is 61%.

The steady amplitudes from (d) are then 0.37 and 0.34 of the ballistic fundamental, near the limit $|J_0(\beta)|=0.33$. For $\tau=0.2$ ps this leaves about 3.7 kA/cm² at the fundamental and 0.64 kA/cm² at the third harmonic. Their ratio changes by less than 2%, because collisions reduce both by nearly the same factor. For these relaxation times and this $\beta$, the ratio $j_3/j_1$ is thus a sturdier prediction of the relaxation model than either current. For $\tau=0.05$ ps it would already be 16% lower.

The estimate uses one relaxation time and returns the electrons to the lattice temperature. Heating of the gas, which would lower $C$, is left out, as is interface roughness. The larger mass in the barriers is also left out, and its effect is large: with a typical $0.092\,m_0$ there, $W$ falls to about 9.5 meV and $j_C$ to about 3.8 kA/cm², less than half the value above. This takes the masses as fixed. In a simple two-band estimate they depend on energy, the mass that governs tunnelling is smaller than the one at the barrier's band edge, and the values become roughly 10 to 11 meV and 4.5 to 5 kA/cm², depending on the gaps assumed. The absolute currents are therefore estimates of order of magnitude. The remaining numerical values are in the numerical output below.

## Values computed for the example and the checks

```
well, barrier, period a: 6.0, 4.0, 10.0 nm
barrier height: 0.25 eV; mass: 0.067 m0
density: 1.0e+16 cm^-3; temperature: 77 K
frequency: 4.0 THz; period: 0.250 ps
peak field: 30.0 kV/cm
photon energy: 16.54 meV; e E0 a: 30.00 meV
beta = e E0 a/(hbar w): 1.8135
miniband W (first Fourier component): 14.97 meV
miniband edge-to-edge width: 15.04 meV
smallest gap to second miniband: 130.8 meV
band-bottom mass 2 hbar^2/(W a^2): 0.1018 m0
kT: 6.635 meV; W/(2kT): 1.128
C with Fermi statistics: 0.4800; dilute limit I1/I0: 0.4899
current scale e n W a/(2 hbar): 18.217 kA/cm^2
scale times C (peak current): 8.744 kA/cm^2
m=1: J_m(beta) = 0.58171; j_m = 10.1724 kA/cm^2
m=3: J_m(beta) = 0.10072; j_m = 1.7613 kA/cm^2
m=5: J_m(beta) = 0.00445; j_m = 0.0778 kA/cm^2
amplitude ratio j3/j1: 0.1731; j5/j1: 0.00765
fundamental over linear response, 2 J1/beta: 0.6415
sin(beta), current at w t = pi/2 over peak: 0.9707
first zero of J1: 3.8317, reached at 63.4 kV/cm
largest even harmonic in chain sums (unit W a/2hbar): 1.1e-15
wave-packet test, largest relative error: 5.4e-06
abrupt start: 2nd harmonic 0.6007, 1st 0.2796 (unit scale times C)
second Fourier component of band over first: -0.0532
m=1, over cosine formula: true miniband 0.996, all minibands 0.948
m=3, over cosine formula: true miniband 0.893, all minibands 0.995
m=5, over cosine formula: true miniband 0.476, all minibands 0.640
m=1, all minibands over one true miniband: at 4 THz 0.9520, three times slower 0.9949
m=3, all minibands over one true miniband: at 4 THz 1.1138, three times slower 1.0117
population left in higher minibands after pulse: 8.2e-06
self-field of fundamental over applied field: 0.0118
tau=0.2 ps: w tau = 5.03; uncollided after one period 0.287
  steady state over ballistic: m=1 0.367, m=3 0.362
tau=0.5 ps: w tau = 12.57; uncollided after one period 0.607
  steady state over ballistic: m=1 0.338, m=3 0.338
limit of that ratio for large w tau, |J0(beta)|: 0.3321
```
